# Grain-Boundary Resistivity of a Two-Dimensional Metal with a Circular Fermi Line: a program that tests the result

```python
"""
Two-dimensional Mayadas-Shatzkes conductivity, circular Fermi line.

Result under test: for boundaries normal to the current,
  sigma/sigma0 = (4/pi) * integral_0^(pi/2) c^3/(c+a) dtheta, c = cos(theta)
               = 1 - 4a/pi + 2a^2 - (4a^3/pi) J(a),
  rho/rho0     = 1 + 4a/pi + (16/pi^2 - 2) a^2 + ...
Symbols: a = 2 (l/D) (S/(hbar v))^2, l = bulk mean free path,
D = mean boundary spacing, S = strength of a delta barrier, v = Fermi speed.
For one barrier at normal incidence R/(1-R) = (S/(hbar v))^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
pi = np.pi

# Gauss-Legendre angles on (0, pi/2)
nodes, weights = np.polynomial.legendre.leggauss(80)
theta = (nodes + 1) * pi / 4
w_theta = weights * pi / 4
cosines = np.cos(theta)


def closed_conductivity(a):
    """Closed form of sigma/sigma0."""
    if a == 1:
        J = 1.0
    elif a < 1:
        J = np.arccosh(1 / a) / np.sqrt(1 - a * a)
    else:
        J = np.arccos(1 / a) / np.sqrt(a * a - 1)
    return 1 - 4 * a / pi + 2 * a**2 - 4 * a**3 * J / pi


def integral_conductivity(a):
    """sigma/sigma0 by direct quadrature over the Fermi line."""
    f = lambda t: np.cos(t)**3 / (np.cos(t) + a)
    return 4 / pi * quad(f, 0, pi / 2, epsabs=1e-12, epsrel=1e-11)[0]


# --- closed form against quadrature, on both sides of a = 1
for a in (0.03, 0.3, 0.9, 1.0, 1.2, 4.0):
    assert abs(closed_conductivity(a) - integral_conductivity(a)) < 1e-9

# --- small-a expansion from high-precision quadrature
mp.mp.dps = 30


def precise_resistivity(a):
    a = mp.mpf(a)
    f = lambda t: mp.cos(t)**3 / (mp.cos(t) + a)
    value = mp.quad(f, [0, 1, mp.pi / 2 - 10 * a, mp.pi / 2])
    return mp.pi / (4 * value)


tiny = mp.mpf("0.00001")
slope_2d = float((precise_resistivity(tiny) - 1) / tiny)
assert abs(slope_2d - 4 / pi) < 1e-4
small = mp.mpf("0.001")
rest = precise_resistivity(small) - 1 - 4 * small / mp.pi
second = float(rest / small**2)
assert abs(second - (16 / pi**2 - 2)) < 0.02
third = float((rest - (16 / mp.pi**2 - 2) * small**2) / small**3)
third_formula = 4 / pi * np.log(2 / 0.001) - 16 / pi + 64 / pi**3
assert abs(third / third_formula - 1) < 0.02

# --- the same average over a Fermi sphere starts with slope 3/2
a_s = 1e-4
sphere = 3 * quad(lambda u: u**3 / (u + a_s), 0, 1, epsabs=1e-13)[0]
slope_3d = (1 / sphere - 1) / a_s
assert abs(slope_3d - 1.5) < 1e-3

# --- large-a limit
offset_large = 1 / integral_conductivity(1000.0) - 3 * pi * 1000 / 8
assert abs(offset_large - 27 * pi**2 / 256) < 1e-3


# --- one barrier: reflection of a rectangular barrier, narrow limit
def rectangle_reflection(k, u, width):
    """u = 2 m U / hbar^2; wave matched through the barrier."""
    q = np.sqrt(np.asarray(k**2 - u, dtype=complex))
    psi = np.cos(q * width) - 1j * k * np.sin(q * width) / q
    slope = q * np.sin(q * width) + 1j * k * np.cos(q * width)
    incoming = (psi + slope / (1j * k)) / 2
    reflected = (psi - slope / (1j * k)) / 2
    return np.abs(reflected / incoming)**2


for k, strength in ((1.0, 0.4), (0.3, 0.7)):
    narrow = 1e-5
    R = rectangle_reflection(k, 2 * strength / narrow, narrow)
    assert abs(R / (1 - R) / (strength / k)**2 - 1) < 1e-3

# --- many weak barriers: exact waves against the golden-rule rate
samples, count, beta = 20000, 10, np.sqrt(1e-3)
positions = np.cumsum(rng.normal(50, 10, (samples, count)), axis=1)
right = np.ones(samples, complex)
left = np.zeros(samples, complex)
for j in range(count - 1, -1, -1):
    phase = np.exp(2j * positions[:, j])
    right, left = (right * (1 + 1j * beta) + 1j * beta * left / phase,
                   left * (1 - 1j * beta) - 1j * beta * right * phase)
array_ratio = np.mean(np.abs(left / right)**2) / (count * beta**2)
assert abs(array_ratio - 1) < 0.05


# --- structure factor of Gaussian-spaced boundaries, sampled
def structure_factor(q, spacing, spread):
    phi = np.exp(1j * q * spacing - (q * spread)**2 / 2)
    return (1 - np.abs(phi)**2) / np.abs(1 - phi)**2


gaps = rng.normal(1.0, 0.15, (2000, 500))
waves = np.exp(2j * pi * np.cumsum(gaps, axis=1)).sum(axis=1)
sampled = np.mean(np.abs(waves)**2) / 500
assert abs(sampled / structure_factor(2 * pi, 1.0, 0.15) - 1) < 0.09


# --- Boltzmann equation with the full collision matrix on the Fermi line
def matrix_conductivity(families, N=480):
    """families: (a, t), boundary normal tilted by t grid steps."""
    step = 2 * pi / N
    index = np.arange(N)
    angle = (index + 0.5) * step
    collision = np.eye(N) - 1.0 / N
    for a, t in families:
        rate = a / (2 * np.abs(np.cos(angle - t * step)))
        mirror = (N // 2 + 2 * t - 1 - index) % N
        collision[index, index] += rate
        collision[index, mirror] -= rate
    g = np.linalg.lstsq(collision, np.cos(angle), rcond=1e-11)[0]
    return 2 * np.mean(np.cos(angle) * g)


normal_only = matrix_conductivity([(0.7, 0)])
assert abs(normal_only - closed_conductivity(0.7)) < 2e-4
with_parallel = matrix_conductivity([(0.7, 0), (0.7, 120)])
assert abs(with_parallel - normal_only) < 1e-8
tilt_slope = (1 / matrix_conductivity([(1e-3, 40)]) - 1) / 1e-3
assert abs(tilt_slope / (4 / pi * np.cos(pi / 6)**2) - 1) < 0.01


# --- spatially resolved Boltzmann equation, discrete boundaries
def discrete_resistivity(path, reflection, cells=100):
    """path = l/D; reflection = probability at each angle node.
    Right movers are solved; left movers follow by mirror symmetry."""
    h = 1.0 / cells
    lc = path * cosines
    decay = np.exp(-h / lc)
    powers = decay[:, None]**np.arange(cells + 1)
    keep = 1 - 2 * reflection
    density = np.zeros(cells)
    for _ in range(2000):
        source = lc[:, None] + density
        edges = np.zeros((len(lc), cells + 1))
        for i in range(cells):
            edges[:, i + 1] = (edges[:, i] * decay
                               + source[:, i] * (1 - decay))
        start = keep * edges[:, -1] / (1 - keep * powers[:, -1])
        edges += start[:, None] * powers
        mean = source - lc[:, None] * np.diff(edges, axis=1) / h
        new = w_theta @ (mean - mean[:, ::-1]) / pi
        change = np.max(np.abs(new - density))
        density = new
        if change < 1e-12 * path:
            break
    else:
        raise RuntimeError("density iteration did not converge")
    current = 2 / (pi * path) * ((w_theta * cosines)
                                 @ (edges + edges[:, ::-1]))
    assert np.ptp(current) < 1e-8
    return 1 / np.mean(current)


def delta_reflection(r):
    return r / (r + cosines**2)


weak = 1e-4
discrete_slope = ((discrete_resistivity(0.8, delta_reflection(weak)) - 1)
                  / (2 * 0.8 * weak))
assert abs(discrete_slope / (4 / pi) - 1) < 0.005
dense_kinetic = discrete_resistivity(20.0, delta_reflection(0.05))
dense_formula = 1 / closed_conductivity(2 * 20 * 0.05)
assert abs(dense_kinetic / dense_formula - 1) < 0.02

# --- worked example: model electron sheet, SI units inside
e, hbar, kB = const.e, const.hbar, const.k
density_2d = 1e13 * 1e4
mobility = 1500e-4
mass = 0.2 * const.m_e
spacing = 100e-9
barrier = 0.07 * e * 1e-9
temperature = 300.0
spread = 20e-9
barrier_width = 1e-9

kF = np.sqrt(2 * pi * density_2d)
speed = hbar * kF / mass
tau = mobility * mass / e
path = speed * tau
fermi_energy = (hbar * kF)**2 / (2 * mass)
r = (barrier / (hbar * speed))**2
R_normal = r / (1 + r)
a_ex = 2 * path / spacing * r
ratio = 1 / closed_conductivity(a_ex)
linear = 1 + 4 * a_ex / pi
quadratic = linear + (16 / pi**2 - 2) * a_ex**2
sheet0 = 1 / (density_2d * e * mobility)

# Fermi-line integral with its prefactor against the Drude value
line = 4 * np.sum(w_theta * kF * speed * cosines**2 * tau
                  / (1 + a_ex / cosines))
sigma_line = e**2 / (2 * pi**2 * hbar) * line
assert abs(sigma_line * sheet0 * ratio - 1) < 1e-5

# thermal smearing, energy-independent bulk time
kT = kB * temperature
chemical = kT * np.log(np.expm1(fermi_energy / kT))
grid = 6000
dE = (fermi_energy + 30 * kT) / grid
energy = (np.arange(grid) + 0.5) * dE
window = energy / (4 * kT * np.cosh((energy - chemical) / (2 * kT))**2)
assert abs(np.sum(window) * dE / fermi_energy - 1) < 1e-4
a_E = a_ex * np.sqrt(fermi_energy / energy)
s_E = 4 / pi * (cosines**3 / (cosines + a_E[:, None])) @ w_theta
ratio_thermal = np.sum(window) / np.sum(window * s_E)

# partly regular spacing
fine = (np.arange(200000) + 0.5) * pi / 400000
cf = np.cos(fine)
factor = structure_factor(2 * kF * cf, spacing, spread)
ratio_regular = 1 / (2 * np.mean(cf**3 / (cf + a_ex * factor)))

# discrete boundaries, with delta and with finite-width barriers
ratio_discrete = discrete_resistivity(path / spacing, delta_reflection(r))
u = 2 * mass * (barrier / barrier_width) / hbar**2
R_wide = rectangle_reflection(kF * cosines, u, barrier_width)
ratio_wide = discrete_resistivity(path / spacing, R_wide)
R_wide_normal = float(rectangle_reflection(kF, u, barrier_width))

print("GENERAL RESULTS (dimensionless)")
print(f"initial slope, circle, quadrature: {slope_2d:.5f}")
print(f"4/pi: {4/pi:.5f}")
print(f"initial slope, sphere, quadrature: {slope_3d:.4f}")
print(f"second coefficient, formula: {16/pi**2-2:.4f}")
print(f"second coefficient, at a=0.001: {second:.4f}")
print(f"cubic remainder/a^3 at a=0.001: {third:.3f}")
print(f"cubic formula at a=0.001: {third_formula:.3f}")
print(f"large-a slope 3pi/8: {3*pi/8:.4f}")
print(f"large-a offset, at a=1000: {offset_large:.4f}")
for a in (0.1, 0.5, 1.0, 2.0, 5.0):
    print(f"a={a:.1f}: sigma/sigma0={closed_conductivity(a):.5f}, "
          f"rho/rho0={1/closed_conductivity(a):.5f}, "
          f"1+4a/pi={1+4*a/pi:.5f}")
print("CHECKS OF THE MODEL (dimensionless)")
print(f"array reflection / golden rule: {array_ratio:.4f}")
print(f"collision matrix sigma/sigma0, a=0.7: {normal_only:.5f}")
print(f"closed form sigma/sigma0, a=0.7: {closed_conductivity(0.7):.5f}")
print(f"same with parallel boundaries added: {with_parallel:.5f}")
print(f"slope for normals tilted 30 deg: {tilt_slope:.4f}")
print(f"slope, discrete boundaries, l/D=0.8: {discrete_slope:.5f}")
print(f"rho/rho0, discrete, l/D=20, a=2: {dense_kinetic:.4f}")
print(f"rho/rho0, formula, a=2: {dense_formula:.4f}")
print("WORKED EXAMPLE")
print(f"sheet density: {density_2d/1e4:.1e} cm^-2")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"effective mass: {mass/const.m_e:.2f} m_e")
print(f"boundary spacing D: {spacing*1e9:.0f} nm")
print(f"barrier strength S: {barrier/e*1e9:.3f} eV nm")
print(f"Fermi wavevector: {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy: {fermi_energy/e:.4f} eV")
print(f"hbar times Fermi speed: {hbar*speed/e*1e9:.4f} eV nm")
print(f"bulk relaxation time: {tau*1e15:.2f} fs")
print(f"mean free path l: {path*1e9:.2f} nm")
print(f"R/(1-R) at normal incidence: {r:.5f}")
print(f"R at normal incidence: {R_normal:.5f}")
print(f"parameter a: {a_ex:.5f}")
print(f"rho/rho0, full formula: {ratio:.5f}")
print(f"rho/rho0, 1+4a/pi: {linear:.5f}")
print(f"rho/rho0, through a^2: {quadratic:.5f}")
print(f"sheet resistance without boundaries: {sheet0:.2f} ohm")
print(f"sheet resistance with boundaries: {sheet0*ratio:.2f} ohm")
print("NEGLECTED EFFECTS, SAME EXAMPLE")
print(f"thermal energy at {temperature:.0f} K: {kT/e:.5f} eV")
print(f"rho/rho0 with thermal smearing: {ratio_thermal:.5f}")
print(f"rho/rho0, spacing spread {spread*1e9:.0f} nm: {ratio_regular:.5f}")
print(f"rho/rho0, discrete delta barriers: {ratio_discrete:.5f}")
print(f"barrier width: {barrier_width*1e9:.1f} nm")
print(f"barrier height: {barrier/barrier_width/e:.3f} eV")
print(f"R at normal incidence, this width: {R_wide_normal:.5f}")
print(f"rho/rho0, discrete, this width: {ratio_wide:.5f}")
print("all good")
```

Output:

```
GENERAL RESULTS (dimensionless)
initial slope, circle, quadrature: 1.27324
4/pi: 1.27324
initial slope, sphere, quadrature: 1.4999
second coefficient, formula: -0.3789
second coefficient, at a=0.001: -0.3722
cubic remainder/a^3 at a=0.001: 6.670
cubic formula at a=0.001: 6.649
large-a slope 3pi/8: 1.1781
large-a offset, at a=1000: 1.0409
a=0.1: sigma/sigma0=0.88885, rho/rho0=1.12505, 1+4a/pi=1.12732
a=0.5: sigma/sigma0=0.62135, rho/rho0=1.60939, 1+4a/pi=1.63662
a=1.0: sigma/sigma0=0.45352, rho/rho0=2.20497, 1+4a/pi=2.27324
a=2.0: sigma/sigma0=0.29512, rho/rho0=3.38847, 1+4a/pi=3.54648
a=5.0: sigma/sigma0=0.14435, rho/rho0=6.92739, 1+4a/pi=7.36620
CHECKS OF THE MODEL (dimensionless)
array reflection / golden rule: 1.0001
collision matrix sigma/sigma0, a=0.7: 0.54105
closed form sigma/sigma0, a=0.7: 0.54105
same with parallel boundaries added: 0.54105
slope for normals tilted 30 deg: 0.9544
slope, discrete boundaries, l/D=0.8: 1.27297
rho/rho0, discrete, l/D=20, a=2: 3.3884
rho/rho0, formula, a=2: 3.3885
WORKED EXAMPLE
sheet density: 1.0e+13 cm^-2
mobility: 1500 cm2/Vs
effective mass: 0.20 m_e
boundary spacing D: 100 nm
barrier strength S: 0.070 eV nm
Fermi wavevector: 0.7927 nm^-1
Fermi energy: 0.1197 eV
hbar times Fermi speed: 0.3020 eV nm
bulk relaxation time: 170.57 fs
mean free path l: 78.26 nm
R/(1-R) at normal incidence: 0.05372
R at normal incidence: 0.05099
parameter a: 0.08409
rho/rho0, full formula: 1.10538
rho/rho0, 1+4a/pi: 1.10707
rho/rho0, through a^2: 1.10439
sheet resistance without boundaries: 416.10 ohm
sheet resistance with boundaries: 459.95 ohm
NEGLECTED EFFECTS, SAME EXAMPLE
thermal energy at 300 K: 0.02585 eV
rho/rho0 with thermal smearing: 1.10243
rho/rho0, spacing spread 20 nm: 1.10537
rho/rho0, discrete delta barriers: 1.10444
barrier width: 1.0 nm
barrier height: 0.070 eV
R at normal incidence, this width: 0.04690
rho/rho0, discrete, this width: 1.10195
all good
```
